# Embedding energy of an atom in a metal: host density and hybridization: a numerical check

```python
# Effective-medium theory. Result under test (Hartree units; part C in eV):
#   dE = dE_hom(nb) - int dphi*dn0 + int drho*dphi0 + E_hyb + second order
# dE: embedding energy of a neutral atom Z; nb: reference gas density; dn, drho = dn - Z delta,
# dphi: induced density, charge, electrostatic potential in the reference; dn0, dphi0: host deviations.
# Kernel K(q) = drho(q)/chi(q), alpha = K(0) = -int dphi = d dE_hom/dn, K = alpha - beta q^2 + ...
# E_hyb: frozen-potential band-energy change from coupling to d states, with the atom minus without it.
# The d states are assumed to carry no density of their own. In the level model, per spin,
#   dOmega = -(1/pi) int dy ln|D(iy)/(1-S^2)| - W S/(1-S^2), D = 1-(V-zS)^2 g_a g_d, W = V-S(ea+ed)/2.
# A: Thomas-Fermi-Dirac + (1/5) von Weizsaecker gas. B: Kohn-Sham sphere. C: Newns-Anderson chains.
import numpy as np
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.integrate import trapezoid
from scipy.constants import physical_constants
eV = physical_constants['Hartree energy in eV'][0]
pi = np.pi
cF = 0.3*(3*pi**2)**(2/3); cx = 0.75*(3/pi)**(1/3); lam = 0.2
def show(label, x, unit, d=6): print(f"{label} = {x:.{d}g} {unit}")

# ---------- A: Chebyshev collocation for u = r sqrt(n), w = r phi ----------
N, R = 240, 30.0
th = pi*np.arange(N+1)/N; x = np.cos(th)
c = np.ones(N+1); c[0] = c[-1] = 2; c *= (-1.0)**np.arange(N+1)
D = np.outer(c, 1/c)/(x[:, None]-x[None, :]+np.eye(N+1)); D -= np.diag(D.sum(1))
D *= -2/R; D2 = D@D; r = R*(1-x)/2
vv = np.ones(N-1)
for k in range(1, N//2): vv -= 2*np.cos(2*k*th[1:-1])/(4*k*k-1)
vv -= np.cos(N*th[1:-1])/(N*N-1)
wt = np.full(N+1, 1/(N*N-1)); wt[1:-1] = 2*vv/N; wt *= 4*pi*R/2   # includes 4 pi
eloc = lambda n: cF*n**(5/3) - cx*n**(4/3)
muh = lambda n: 5/3*cF*n**(2/3) - 4/3*cx*n**(1/3)

def solve(Z, nb, dnp, u, w):
    u = u.copy(); w = w.copy(); u[0] = 0; u[-1] = R*nb**.5; w[0] = -Z; w[-1] = 0
    s = slice(1, N); ri = r[s]; npl = nb+dnp; mu = muh(nb)
    for it in range(40):
        psi = u[s]/ri; p = np.cbrt(psi)**2
        pot = 5/3*cF*p*p - 4/3*cx*p + w[s]/ri - mu
        F = np.r_[-lam/2*(D2@u)[s]+pot*u[s], (D2@w)[s]+4*pi*(u[s]*psi-ri*npl[s])]
        J = np.block([[-lam/2*D2[s, s]+np.diag(pot+20/9*cF*p*p-8/9*cx*p), np.diag(psi)],
                      [np.diag(8*pi*psi), D2[s, s]]])
        st = np.linalg.solve(J, -F); u[s] += st[:N-1]; w[s] += st[N-1:]
        if np.abs(st).max() < 1e-9: break
    assert np.abs(st).max() < 1e-9
    du = D@u; psi = np.r_[du[0], u[1:]/r[1:]]; n = psi**2
    assert psi.min() > 0
    Om = wt@(r*r*(eloc(n)-eloc(nb)-mu*(n-nb))+lam/2*(du-psi)**2+0.5*r*(n-npl)*w) - 0.5*Z*(D@w)[0]
    return u, w, n, Om

rs, Z = 2.5, 1.0
n0 = 3/(4*pi*rs**3); kF = (3*pi*pi*n0)**(1/3); a = pi**2/kF - pi/kF**2
zero = np.zeros(N+1)
_, wsm, _, _ = solve(1e-3, n0, zero, r*n0**.5, zero)
assert abs(-(wt@(r*wsm))/1e-3/a-1) < 5e-3            # weak-charge limit alpha -> Z dmu/dn
uref, wref = r*n0**.5, zero
for Zi in np.linspace(0.05, Z, 20): uref, wref, nref, Om = solve(Zi, n0, zero, uref, wref)
Ehom0 = Om + muh(n0)*Z
dn = nref-n0; wm = wt*(r < 22)                       # moments: drop the empty outer region
assert abs(wm@(r*r*dn)-Z) < 1e-6                     # perfect screening is not imposed
alpha = -wm@(r*wref); M2 = wm@(r**4*dn)
assert abs(2*pi/3*M2/alpha-1) < 1e-4
beta = -(wm@(r**3*wref))/6 - a*M2/6

def embed(nb, dnp=zero):
    uh, wh, nh, Oh = solve(0.0, nb, dnp, r*nb**.5, zero)
    Oa = solve(Z, nb, dnp, uref+uh-r*n0**.5, wref+wh)[3]
    return Oa-Oh+muh(nb)*Z, nh-nb, wh
gx, gw = np.polynomial.legendre.leggauss(120)
def qspace(dn0, b):     # returns int K dn0, and dn0, q^2 and q^4 moments at the origin
    q = (gx+1)*6/b; wq = gw*6/b*q*q/(2*pi*pi); j0 = np.sinc(np.outer(q, r)/pi)
    K = -j0@(wm*r*wref) - (j0@(wm*r*r*dn)-Z)*(a+lam*q*q/(4*n0))
    f = wq*(j0@(wt*r*r*dn0))
    return f@K, f.sum(), f@q**2, f@q**4
rho_phi0 = lambda wh: wm@(r*dn*wh) - Z*(D@wh)[0]
phi_n0 = lambda dn0: -wm@(r*wref*dn0)
def odd(A, b):
    g = A*n0*np.exp(-(r/b)**2); p = embed(n0, g); m = embed(n0, -g)
    return [(s-t)/2 for s, t in zip(p, m)], g

slope = (embed(1.005*n0)[0]-embed(0.995*n0)[0])/(0.01*n0)
assert abs(slope/alpha-1) < 1e-3
(E1, dn0, wh), g = odd(0.005, 2.0)
forms = [phi_n0(g), rho_phi0(wh)+phi_n0(dn0), qspace(dn0, 2.0)[0]]
for f in forms: assert abs(f/E1-1) < 1e-3
xs, ys = [], []
for b in (4.0, 5.0, 6.0):
    (Eb, d0, _), _ = odd(0.004, b); _, m0, m2, m4 = qspace(d0, b)
    xs.append(m4/m2); ys.append((Eb-alpha*m0)/(-m2))
beta_num = np.polyfit(xs, ys, 2)[-1]
assert abs(beta_num-beta) < 0.05*abs(a*M2/6)   # cubic term of the width extrapolation is neglected
def estimates(A, b=2.0):
    bump = A*n0*np.exp(-(r/b)**2)
    E, d0, wh = embed(n0, bump)
    e1 = qspace(d0, b)[0]
    nl, nphi, nK = n0+d0[0], n0+phi_n0(d0)/alpha, n0+e1/alpha
    Ephi = embed(nphi)[0]
    return E, [embed(nl)[0], Ehom0+e1, Ephi+rho_phi0(wh), embed(nK)[0]], \
        [nl, nphi, nK], [e1, phi_n0(d0), rho_phi0(wh), Ephi]
s1, s2 = estimates(-0.02), estimates(-0.04)
ratio = [(e2-s2[0])/(e1-s1[0]) for e1, e2 in zip(s1[1], s2[1])]
assert 1.7 < ratio[0] < 2.3 and min(ratio[1:]) > 3.2
print(f"A: H, rs = {rs} bohr, lambda = {lam}, dip = -0.2 nb, width 2 bohr")
show("nb", n0, "bohr^-3"); show("kF", kF, "bohr^-1"); show("a = dmu/dn", a, "Ha bohr^3")
show("dE_hom(nb), zero = proton + electron at rest", Ehom0, "Ha")
show("M2 = int r^2 dn", M2, "bohr^2"); show("alpha = -int dphi", alpha, "Ha bohr^3")
show("finite-difference slope", slope, "Ha bohr^3")
print(f"beta from moments / from wide hosts = {beta:.4f} / {beta_num:.4f} Ha bohr^5")
print("first order, amplitude 0.005 nb: exact, 3 forms = " + ", ".join(f"{v:.5e}" for v in [E1]+forms) + " Ha")
print("error ratio on doubling dip (local, first, phi, K) = " + ", ".join(f"{v:.2f}" for v in ratio))
E, est, dens, parts = estimates(-0.2)
print("densities n0(0), n_phi, n_K = " + ", ".join(f"{v:.6f}" for v in dens) + " bohr^-3")
for l, v in zip(["int K dn0", "-int dphi dn0", "int drho dphi0", "dE_hom(n_phi)"], parts): show(l, v, "Ha")
print(f"exact dE = {E:.6f} Ha; dE - dE_hom(nb) = {E-Ehom0:.6f} Ha = {(E-Ehom0)*eV:.4f} eV")
for l, v in zip(["local density", "first order", "n_phi + remainder", "n_K"], est):
    print(f"estimate {l} = {v:.6f} Ha, error {(v-E)*1e3:.3f} mHa")

# ---------- B: exchange-only Kohn-Sham jellium sphere with an extra d level ----------
h, M, ed_ks = 0.1, 200, 0.05
rr = h*np.arange(1, M+1); vol = 4*pi*rr*rr*h; G = 1/np.maximum.outer(rr, rr)
qp = vol*(rr < 8.0+1e-9); qp *= 8/qp.sum()
centred = rr*np.exp(-1.5*rr); centred /= np.linalg.norm(centred)            # coupling orbitals r*chi(r)
shell = rr*np.exp(-((rr-3.0)/1.5)**2); shell /= np.linalg.norm(shell)
off = np.full(M-1, -0.5/h**2)
T = np.zeros((M+1, M+1)); T[:M, :M] = np.eye(M)/h**2+np.diag(off, 1)+np.diag(off, -1)
oa, oh = np.array([2.0, 1.0]), np.array([2.0]); nocoup = np.zeros(M)
def bands(v, coup, occ):
    H = T+np.diag(np.r_[v, ed_ks]); H[M, :M] = coup; H[:M, M] = coup
    es, cs = eigh(H, subset_by_index=[0, len(occ)-1])
    ep, cp = eigh_tridiagonal(1/h**2+v+1/rr**2, off, select='i', select_range=(0, 0))
    return es@occ+6*ep[0], cs[:M]**2@occ+6*cp[:, 0]**2, es
def scf(Zc, coup, q):
    occ = oa if Zc else oh
    for it in range(600):
        v = -Zc/rr+G@(q-qp)-4/3*cx*np.cbrt(q/vol); B, qo, es = bands(v, coup, occ)
        err = np.abs(qo-q).sum()
        if err < 1e-10: break
        q = q+0.3*(qo-q)
    assert err < 1e-10 and es.max() < ed_ks
    return B-v@q+0.5*(q-qp)@G@(q-qp)-Zc*(q-qp)@(1/rr)-cx*vol@(q/vol)**(4/3), q, v, es
E0A, q0A, v0A, es0 = scf(0, nocoup, qp); EaA, qaA, vaA, esA = scf(1, nocoup, q0A*9/8)
dq, dv = qaA-q0A, vaA-v0A; dphi = -1/rr+G@dq
print(f"B: sphere N = 8, rs near 4 bohr, H at centre, d level {ed_ks} Ha, grid {h} bohr, wall {h*(M+1):.1f} bohr")
print(f"V = 0: host 1s {es0[0]:.5f}; with H {esA[0]:.5f}, {esA[1]:.5f} Ha; dE = {EaA-E0A:.6f} Ha")
def budget(name, chi, V):   # returns error with E_hyb, error without, hybridization term with the atom
    E0B, q0B, v0B, _ = scf(0, V*chi, q0A); EaB = scf(1, V*chi, qaA)[0]; d0 = q0B-q0A
    exact = (EaB-E0B)-(EaA-E0A); t1 = -dphi@d0; t2 = dq@G@d0-d0@(1/rr)
    ha = bands(v0B+dv, V*chi, oa)[0]-bands(v0B+dv, nocoup, oa)[0]
    hh = bands(v0B, V*chi, oh)[0]-bands(v0B, nocoup, oh)[0]
    print(f"{name} V = {V} Ha: exact {exact*1e3:.5f}, -dphi.dn0 {t1*1e3:.5f}, drho.dphi0 {t2*1e3:.5f} mHa")
    print(f"  E_hyb = {ha*1e3:.5f} - ({hh*1e3:.5f}) = {(ha-hh)*1e3:.5f}, error {(t1+t2+ha-hh-exact)*1e3:.6f} mHa")
    return t1+t2+ha-hh-exact, t1+t2-exact, ha
c1_, c2_ = budget("centred", centred, 0.01), budget("centred", centred, 0.02)
h1_, h2_ = budget("shell", shell, 0.015), budget("shell", shell, 0.03)
print(f"error ratio on doubling V, centred: with E_hyb {c2_[0]/c1_[0]:.2f}, without {c2_[1]/c1_[1]:.2f}")
print(f"error ratio on doubling V, shell: with E_hyb {h2_[0]/h1_[0]:.2f}, without {h2_[1]/h1_[1]:.2f}")
assert c2_[0]/c1_[0] > 10 and 3 < c2_[1]/c1_[1] < 5 and abs(c1_[0]) < 0.1*abs(c1_[1])
assert abs(h1_[0]) < 0.02*abs(h1_[2])   # the two parts of E_hyb nearly cancel, so the shell's E_hyb and exact
# values are not converged at this grid spacing: measure the error against one part

# ---------- C: level a + sp chain + d chain, Fermi level 0, eV, per spin ----------
es_, ws = -1.0, 10.0
tg = np.linspace(-20, 12, 3201); y = np.exp(tg); z = 1j*y
def gchain(cn, w, L=None):
    if L is None: return 2/(z-cn+np.sqrt(z-cn-w)*np.sqrt(z-cn+w))
    g = 1/(z-cn)
    for _ in range(L-1): g = 1/(z-cn-w*w/4*g)
    return g
def contour(ea, Vs, ed, wd, W, S, L=None):
    V = W+S*(ea+ed)/2
    Dz = 1-(V-z*S)**2*gchain(ed, wd, L)/(z-ea-Vs*Vs*gchain(es_, ws, L))
    f = np.log(np.abs(Dz/(1-S*S)))*y
    return -(trapezoid(f, tg)+f[-1])/pi - W*S/(1-S*S)
def pieces(ea, Vs, ed, wd, L):
    return (np.r_[ea, np.full(L, es_)], np.r_[Vs, np.full(L-1, ws/2)]), (np.full(L, ed), np.full(L-1, wd/2))
def diag(ea, Vs, ed, wd, W, S, L):
    (d1, o1), (d2, o2) = pieces(ea, Vs, ed, wd, L)
    o = np.r_[o1, 0, o2]; H = np.diag(np.r_[d1, d2])+np.diag(o, 1)+np.diag(o, -1)
    e0 = eigh_tridiagonal(np.r_[d1, d2], o, eigvals_only=True)
    O = np.eye(2*L+1); O[0, L+1] = O[L+1, 0] = S; H[0, L+1] = H[L+1, 0] = W+S*(ea+ed)/2
    return np.minimum(eigh(H, O, eigvals_only=True), 0).sum()-np.minimum(e0, 0).sum()
def second(ea, Vs, ed, wd, W, S, L):   # (occupied-empty, occupied-occupied) pair sums
    p1, p2 = pieces(ea, Vs, ed, wd, L); V = W+S*(ea+ed)/2
    e1, c1 = eigh_tridiagonal(*p1); e2, c2 = eigh_tridiagonal(*p2)
    P = np.outer(c1[0]**2, c2[0]**2); A, B = np.meshgrid(e1, e2, indexing='ij')
    mix = (A < 0) != (B < 0); both = (A < 0) & (B < 0); lo = np.minimum(A, B)[mix]
    return -(P[mix]*(V-lo*S)**2/np.abs(A-B)[mix]).sum(), -(P[both]*S*(2*V-S*(A+B)[both])).sum()
fill = lambda ed, w: (lambda s: 0.5+(s*np.sqrt(1-s*s)+np.arcsin(s))/pi)(np.clip(-ed/w, -1, 1))
ea, Vs, wd, W, S = -5.0, 2.5, 2.0, -1.5, 0.1
for Si in (0.0, 0.1, -0.2):
    assert abs(diag(ea, Vs, -1.5, wd, W, Si, 200)-contour(ea, Vs, -1.5, wd, W, Si, 200)) < 1e-6
dg = diag(ea, Vs, -1.5, wd, W, S, 600); ci = contour(ea, Vs, -1.5, wd, W, S)
assert abs(dg-ci) < 0.01                      # about one eighth of the finite-chain level spacings
eta = 0.05; at, pa = second(ea, Vs, -1.5, wd, eta*W, eta*S, 300)
assert abs(diag(ea, Vs, -1.5, wd, eta*W, eta*S, 300)-at-pa) < 0.01*(abs(at)+abs(pa))
edn, wn, Wn, Sn = -0.03, 0.1, -0.05, 0.005; ean = edn-4; fn = fill(edn, wn)
att = contour(ean, 0, edn, wn, Wn, 0)/(-(1-fn)*Wn**2/4)
pau = (contour(ean, 0, edn, wn, Wn, Sn)-contour(ean, 0, edn, wn, Wn, -Sn))/2/((1+fn)*abs(Wn)*Sn)
assert abs(att-1) < 0.04 and abs(pau-1) < 0.04          # corrections of order w/Delta
split = contour(-4.003, 0, -0.003, 0.01, -0.4, 0); bond = 2-np.sqrt(4+0.4**2)
weak = -(1-fill(-0.003, 0.01))*0.4**2/4
assert abs(split-bond) < 0.01 < abs(split-weak)
print(f"C: ea = {ea}, Vsp = {Vs}, sp centre {es_}, half-widths {ws}, {wd}, W = {W} eV, S = {S}")
print(f"ed = -1.5 eV, per spin: diagonalization {dg:.4f}, contour {ci:.4f} eV")
show("arc term -WS/(1-S^2), per spin", -W*S/(1-S*S), "eV", 4)
res = []
for ed in (-2.5, -1.5, -0.5):
    f = fill(ed, wd); res.append(2*contour(ea, Vs, ed, wd, W, S)); at, pa = second(ea, Vs, ed, wd, W, S, 600)
    print(f"ed = {ed} eV: f = {f:.3f}, V = {W+S*(ea+ed)/2:.3f} eV, E_hyb = {res[-1]:.4f} eV")
    print(f"  2nd order {2*at:.3f} + {2*pa:.3f} = {2*(at+pa):.3f} eV; two-term form "
          f"{-2*(1-f)*W*W/(ed-ea):.3f} + {2*(1+f)*abs(W)*S:.3f} eV")
assert res[0] > res[1] > res[2]
print(f"narrow band (w 0.1, Delta 4, W -0.05 eV, S 0.005): f = {fn:.3f}, ratios {att:.4f}, {pau:.4f}")
print(f"split-off (w 0.01, W -0.4 eV), per spin: exact {split:.4f}, bonding {bond:.4f}, (1-f) form {weak:.4f} eV")
print("no test failed")
```

Running it gives:

```
A: H, rs = 2.5 bohr, lambda = 0.2, dip = -0.2 nb, width 2 bohr
nb = 0.0152789 bohr^-3
kF = 0.767663 bohr^-1
a = dmu/dn = 7.52569 Ha bohr^3
dE_hom(nb), zero = proton + electron at rest = -0.512622 Ha
M2 = int r^2 dn = 2.55139 bohr^2
alpha = -int dphi = 5.34363 Ha bohr^3
finite-difference slope = 5.34362 Ha bohr^3
beta from moments / from wide hosts = -2.3843 / -2.3845 Ha bohr^5
first order, amplitude 0.005 nb: exact, 3 forms = 2.97941e-04, 2.97941e-04, 2.97941e-04, 2.97941e-04 Ha
error ratio on doubling dip (local, first, phi, K) = 2.01, 4.01, 4.02, 4.02
densities n0(0), n_phi, n_K = 0.013784, 0.014060, 0.013104 bohr^-3
int K dn0 = -0.0116201 Ha
-int dphi dn0 = -0.00651364 Ha
int drho dphi0 = -0.00540401 Ha
dE_hom(n_phi) = -0.519122 Ha
exact dE = -0.524592 Ha; dE - dE_hom(nb) = -0.011971 Ha = -0.3257 eV
estimate local density = -0.520587 Ha, error 4.006 mHa
estimate first order = -0.524242 Ha, error 0.350 mHa
estimate n_phi + remainder = -0.524526 Ha, error 0.066 mHa
estimate n_K = -0.524195 Ha, error 0.398 mHa
B: sphere N = 8, rs near 4 bohr, H at centre, d level 0.05 Ha, grid 0.1 bohr, wall 20.1 bohr
V = 0: host 1s -0.13513; with H -0.18851, -0.08857 Ha; dE = -0.460124 Ha
centred V = 0.01 Ha: exact -0.50555, -dphi.dn0 0.01910, drho.dphi0 -0.01910 mHa
  E_hyb = -0.57533 - (-0.06941) = -0.50592, error -0.000369 mHa
centred V = 0.02 Ha: exact -2.01124, -dphi.dn0 0.07685, drho.dphi0 -0.07685 mHa
  E_hyb = -2.29517 - (-0.27821) = -2.01696, error -0.005726 mHa
shell V = 0.015 Ha: exact 0.02653, -dphi.dn0 -0.03108, drho.dphi0 0.03108 mHa
  E_hyb = -1.01595 - (-1.03986) = 0.02391, error -0.002623 mHa
shell V = 0.03 Ha: exact 0.13434, -dphi.dn0 -0.12404, drho.dphi0 0.12404 mHa
  E_hyb = -4.03493 - (-4.12906) = 0.09413, error -0.040208 mHa
error ratio on doubling V, centred: with E_hyb 15.54, without 3.98
error ratio on doubling V, shell: with E_hyb 15.33, without 5.06
C: ea = -5.0, Vsp = 2.5, sp centre -1.0, half-widths 10.0, 2.0, W = -1.5 eV, S = 0.1
ed = -1.5 eV, per spin: diagonalization 0.1245, contour 0.1240 eV
arc term -WS/(1-S^2), per spin = 0.1515 eV
ed = -2.5 eV: f = 1.000, V = -1.875 eV, E_hyb = 0.4810 eV
  2nd order -0.066 + 0.564 = 0.498 eV; two-term form -0.000 + 0.600 eV
ed = -1.5 eV: f = 0.928, V = -1.825 eV, E_hyb = 0.2479 eV
  2nd order -0.161 + 0.521 = 0.359 eV; two-term form -0.093 + 0.578 eV
ed = -0.5 eV: f = 0.657, V = -1.775 eV, E_hyb = -0.0759 eV
  2nd order -0.327 + 0.363 = 0.036 eV; two-term form -0.343 + 0.497 eV
narrow band (w 0.1, Delta 4, W -0.05 eV, S 0.005): f = 0.688, ratios 0.9926, 0.9945
split-off (w 0.01, W -0.4 eV), per spin: exact -0.0352, bonding -0.0396, (1-f) form -0.0125 eV
no test failed
```
